# Effective diffusion length of a hyperbolic-cosine source-drain barrier: test program

```python
"""Effective drift-diffusion length of a hyperbolic-cosine barrier.

Result under test: for the barrier U(x) = const - kT*a*cosh((x-xm)/lam),
  L_eff = integral exp((U-Umax)/kT) dx = 2*lam*exp(a)*K0(a),
which tends to lam*sqrt(2*pi/a) = sqrt(2*pi*kT/|U''|) for large a.
Symbols: lam = electrostatic decay length, a = q*A/kT = cosh amplitude,
v_s, v_d = potentials at source and drain ends above the long-channel value,
in units of kT/q; ell = gate length / lam; s = x/lam.
The subthreshold flux is D*n_top*(1-exp(-q*V_DS/kT))/L_eff.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k0e   # k0e(a) = exp(a)*K0(a)

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e


def amplitude(v_s, v_d, ell):
    return np.sqrt(2*v_s*v_d*np.cosh(ell) - v_s**2 - v_d**2)/np.sinh(ell)


def potential(s, v_s, v_d, ell):
    return (v_s*np.sinh(ell - s) + v_d*np.sinh(s))/np.sinh(ell)


def length_bessel(a):
    return 2*k0e(a)


def length_gauss(a):
    return np.sqrt(2*np.pi/a)


def length_direct(v_s, v_d, ell):
    """Quadrature over the finite channel; also returns minimum and its place."""
    best = minimize_scalar(lambda s: potential(s, v_s, v_d, ell),
                           bounds=(0, ell), method="bounded",
                           options={"xatol": 1e-10})
    value = quad(lambda s: np.exp(best.fun - potential(s, v_s, v_d, ell)),
                 0, ell, points=[best.x], limit=400)[0]
    return value, best.fun, best.x


# ---------- inputs of the worked example ----------
T = 300.0
t_si, t_ox, gate = 8.0, 1.0, 25.0             # nm
eps_si, eps_ox = 11.7, 3.9
V_s, V_DS = 0.5, 0.6                          # V
mobility = 200.0                              # cm2/Vs
N_source = 1e20                               # cm^-3
m_l, m_t = 0.916, 0.19                        # silicon masses / m0
kT = kB*T
Vt = kT/q

# ---------- transverse mode: matching condition against diagonalization ----
def matching(k):
    return np.tan(k*t_si/2)*np.tan(k*t_ox) - eps_ox/eps_si


lam = 1/brentq(matching, 1e-6, np.pi/t_si*(1 - 1e-9))
lam2 = 1/brentq(matching, 2*np.pi/t_si*(1 + 1e-9), 3*np.pi/t_si*(1 - 1e-9))
h = 0.01
n_body, n_oxide = round(t_si/2/h), round(t_ox/h)
eps = np.r_[np.full(n_body, eps_si), np.full(n_oxide, eps_ox)]
face = 2*eps[1:]*eps[:-1]/(eps[1:] + eps[:-1])
diagonal = (np.r_[0, face] + np.r_[face, 2*eps[-1]])/eps/h**2
off_diagonal = -face/np.sqrt(eps[1:]*eps[:-1])/h**2
k_squared, vectors = eigh_tridiagonal(diagonal, off_diagonal,
                                      select="i", select_range=(0, 1))
assert abs(lam*np.sqrt(k_squared[0]) - 1) < 1e-3
assert abs(lam2*np.sqrt(k_squared[1]) - 1) < 1e-3
mode = vectors[:, 0]/np.sqrt(eps)
edge_profile = np.r_[np.ones(n_body), 1 - (np.arange(n_oxide) + 0.5)/n_oxide]
mode_weight = mode[0]*np.sum(eps*edge_profile*mode)/np.sum(eps*mode**2)

# ---------- the example barrier: cosh form and Bessel length ----------
ell = gate/lam
v_s, v_d = V_s/Vt, (V_s + V_DS)/Vt
assert v_d < v_s*np.cosh(ell)
a = amplitude(v_s, v_d, ell)
direct, minimum, s_top = length_direct(v_s, v_d, ell)
step = 1e-3
curvature = (potential(s_top + step, v_s, v_d, ell) - 2*minimum
             + potential(s_top - step, v_s, v_d, ell))/step**2
assert abs(minimum/a - 1) < 1e-8
assert abs(curvature/a - 1) < 1e-5
assert abs(direct/length_bessel(a) - 1) < 1e-6
L_eff, L_gauss = lam*length_bessel(a), lam*length_gauss(a)


def tail_bound(v_1, v_2, amp):
    return sum(np.exp(amp - v)/np.sqrt(v*v - amp*amp) for v in (v_1, v_2))


# ---------- tail bound on a shallow barrier, where the tails are visible ----
shallow = (5.0, 7.0, 4.0)
a_shallow = amplitude(*shallow)
missing = length_bessel(a_shallow) - length_direct(*shallow)[0]
bound_shallow = tail_bound(5.0, 7.0, a_shallow)
assert 0.5*bound_shallow < missing < bound_shallow

# ---------- flux from a finite-difference drift-diffusion solution ----------
w_s, w_d, ell_test, cells = 10.0, 14.0, 5.0, 8000
grid = np.linspace(0, ell_test, cells + 1)
dx = grid[1]
slope = np.diff(potential(grid, w_s, w_d, ell_test))/dx
p, m = 1/dx + slope/2, 1/dx - slope/2         # flux = p*n_left - m*n_right
band = np.zeros((3, cells - 1))
band[0, 1:] = -m[1:cells - 1]
band[1] = p[1:] + m[:-1]
band[2, :-1] = -p[1:cells - 1]
contact = np.exp(w_s)                         # same density at both contacts
rhs = np.zeros(cells - 1)
rhs[0], rhs[-1] = p[0]*contact, m[-1]*contact
density_fd = np.r_[contact, solve_banded((1, 1), band, rhs), contact]
flux_fd = np.median(p*density_fd[:-1] - m*density_fd[1:])
a_fd = amplitude(w_s, w_d, ell_test)
flux_formula = np.exp(a_fd)*(1 - np.exp(w_s - w_d))/length_bessel(a_fd)
assert abs(flux_fd/flux_formula - 1) < 1e-3

# ---------- high-curvature limit, from quadrature of the cosh barrier -------
gauss_rows = []
for amp in (1.0, 3.0, 10.0, 30.0):
    end = np.arccosh(1 + 45/amp)
    numeric = 2*quad(lambda t: np.exp(-amp*(np.cosh(t) - 1)), 0, end,
                     epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    ratio = numeric/length_gauss(amp)
    lower = 1 - 1/(8*amp)
    upper = lower + 9/(128*amp**2)
    assert lower < ratio < upper
    gauss_rows.append((amp, ratio, lower, upper))

# ---------- long-channel limit ----------
ell_long = 30.0
long_direct = length_direct(v_s, v_d, ell_long)[0]
long_formula = ell_long - np.log(v_s*v_d) - 2*np.euler_gamma
assert abs(long_direct - long_formula) < 2e-3

# ---------- source degeneracy and density at the barrier top ----------
eta_grid = np.linspace(-45, 20, 261)
z = np.linspace(0, 9, 3001)
fermi = np.array([4/np.sqrt(np.pi)*trapezoid(z**2/(1 + np.exp(z**2 - e)), z)
                  for e in eta_grid])
assert abs(fermi[0]/np.exp(eta_grid[0]) - 1) < 1e-5
log_fermi = CubicSpline(eta_grid, np.log(fermi))
m_dos = 6**(2/3)*(m_l*m_t**2)**(1/3)
N_c = 2*(m_dos*m0*kT/(2*np.pi*hbar**2))**1.5*1e-6    # cm^-3
eta_s = brentq(lambda e: N_c*np.exp(log_fermi(e)) - N_source, -5, 15)


def electron_density(u):
    return N_c*np.exp(log_fermi(np.clip(eta_s - v_s + u, -45, 20)))


n_top = float(electron_density(a))
D = mobility*Vt                                       # cm2/s
current = (q*n_top*t_si*1e-7*D*(1 - np.exp(-V_DS/Vt))
           / (L_eff*1e-7))*1e-4*1e9                   # nA per um of height

# ---------- thermionic ceiling with subbands and anisotropic masses ---------
half_maxwell = (quad(lambda v: v*np.exp(-v*v/2), 0, 12)[0]
                / quad(lambda v: np.exp(-v*v/2), 0, 12)[0])
assert abs(half_maxwell - np.sqrt(2/np.pi)) < 1e-8
weight_sum = velocity_sum = 0.0
for m_y, m_x, m_z in ((m_l, m_t, m_t), (m_t, m_l, m_t), (m_t, m_t, m_l)):
    for level in range(1, 13):
        energy = (hbar*np.pi*level/(t_si*1e-9))**2/(2*m_y*m0)
        weight = np.sqrt(m_x*m_z)*np.exp(-energy/kT)
        weight_sum += weight
        velocity_sum += weight*half_maxwell*np.sqrt(kT/(m_x*m0))
v_inj = velocity_sum/weight_sum*100                   # cm/s
free_path = 2*D/v_inj*1e7                             # nm
ceiling_ratio = free_path/L_eff                       # diffusive / ballistic

# ---------- tunnelling near the top, lightest mass, parabolic top ----------
omega = np.sqrt(a*kT/(lam*1e-9)**2/(m_t*m0))
r = hbar*omega/kT
tunnel = quad(lambda e: np.exp(-e - np.logaddexp(0, -2*np.pi*e/r)),
              -40, 60, points=[0], limit=400)[0]
assert abs(tunnel/((r/2)/np.sin(r/2)) - 1) < 1e-5

# ---------- screening by mobile electrons at zero drain bias ----------
a_eq = amplitude(v_s, v_s, ell)
beta = q**2*(lam*1e-9)**2/(eps_si*const.epsilon_0*kT)*1e6   # cm^3


def screened(u0):
    def reach(s, y):
        return y[0] - v_s
    reach.terminal = True
    run = solve_ivp(lambda s, y: [y[1], y[0] + beta*electron_density(y[0]),
                                  np.exp(u0 - y[0])],
                    (0, 20), [u0, 0, 0], events=reach, rtol=1e-8, atol=1e-9)
    return run.t_events[0][0], run.y_events[0][0][2]


a_scr = brentq(lambda u0: screened(u0)[0] - ell/2, 0.05*a_eq, a_eq, xtol=1e-8)
L_scr = 2*lam*screened(a_scr)[1]
assert abs(L_scr/(lam*length_bessel(a_scr)) - 1) < 5e-3

# ---------- barrier variation across the body ----------
y = np.linspace(0, t_si/2, 201)
s_half = np.linspace(0, np.arccosh(80/a), 3001)
profile = a*np.cos(y/lam)
sheet = np.array([trapezoid(np.exp(profile*np.cosh(s)), y) for s in s_half])
L_sheet = 2*lam*trapezoid(sheet[0]/sheet, s_half)
sheet_factor = sheet[0]/(np.exp(a)*t_si/2)

# ---------- other sizes ----------
field_top = 10*Vt/lam*np.sqrt((a + 1)**2 - a**2)      # MV/cm
field_drain = 10*Vt/lam*np.sqrt(v_d**2 - a**2)        # MV/cm
T_hot = 358.0
L_hot = lam*length_bessel(a*T/T_hot)

# ---------- printed numbers ----------
print(f"temperature {T:.0f} K, thermal voltage {Vt*1e3:.3f} mV")
print(f"body {t_si} nm, oxide {t_ox} nm, gate length {gate} nm")
print(f"relative permittivities: body {eps_si}, oxide {eps_ox}")
print(f"V_s {V_s} V, V_DS {V_DS} V, V_d {V_s+V_DS:.2f} V")
print(f"v_s {v_s:.3f}, v_d {v_d:.3f} (units of kT/q)")
print(f"decay length lambda {lam:.4f} nm, gate/lambda {ell:.4f}")
print(f"cosh amplitude A {a*Vt*1e3:.2f} mV, a {a:.4f}")
print(f"barrier top at {s_top*lam:.3f} nm from source")
print(f"barrier height from source {V_s-a*Vt:.4f} eV")
print(f"exp(a)*K0(a) {k0e(a):.5f}")
print(f"L_eff Bessel {L_eff:.4f} nm")
print(f"L_eff finite-channel quadrature {direct*lam:.4f} nm")
print(f"L Gaussian {L_gauss:.4f} nm, Bessel/Gaussian {L_eff/L_gauss:.5f}")
print(f"bound on both omitted tails {lam*tail_bound(v_s, v_d, a):.2e} nm")
print(f"shallow test: missing {missing:.5f}, bound {bound_shallow:.5f} (lambda)")
print(f"flux test: numerical {flux_fd:.5f}, formula {flux_formula:.5f} (D/lambda)")
print("a, quadrature/Gaussian, lower bound, upper bound:")
for row in gauss_rows:
    print("  %.0f  %.6f  %.6f  %.6f" % row)
print(f"long test, gate/lambda {ell_long:.0f}: quadrature {long_direct:.4f},"
      f" limit {long_formula:.4f} (lambda)")
print("gate nm, a, Bessel nm, quadrature nm, Gaussian nm:")
for length in (15.0, 25.0, 40.0, 60.0, 100.0):
    e_i = length/lam
    a_i = amplitude(v_s, v_d, e_i)
    d_i = lam*length_direct(v_s, v_d, e_i)[0]
    print(f"  {length:.0f}  {a_i:.5f}  {lam*length_bessel(a_i):.3f}"
          f"  {d_i:.3f}  {lam*length_gauss(a_i):.3f}")
print(f"mobility {mobility:.0f} cm2/Vs, diffusivity {D:.3f} cm2/s")
print(f"source doping {N_source:.1e} cm^-3, N_c {N_c:.3e} cm^-3")
print(f"source Fermi level above band edge {eta_s*Vt*1e3:.1f} meV")
print(f"density at top {n_top:.3e} cm^-3, over N_c {n_top/N_c:.2e}")
print(f"drift-diffusion current {current:.3f} nA per um fin height")
print(f"injection velocity {v_inj:.3e} cm/s, mean free path {free_path:.2f} nm")
print(f"drift-diffusion current / ballistic ceiling {ceiling_ratio:.3f}")
print(f"current with both limits in series {current/(1+ceiling_ratio):.3f} nA/um")
print(f"tunnelling factor on thermionic flux {tunnel:.4f}")
print(f"V_DS=0: a {a_eq:.4f}, L_eff {lam*length_bessel(a_eq):.4f} nm")
print(f"V_DS=0 screened: a {a_scr:.4f}, L_eff {L_scr:.4f} nm")
print(f"  Bessel law with screened a {lam*length_bessel(a_scr):.4f} nm")
print(f"L_eff with barrier varying across body {L_sheet:.4f} nm")
print(f"sheet density / (midplane density x body) {sheet_factor:.4f}")
print(f"midplane weight of fundamental mode {mode_weight:.4f}")
print(f"L_eff with that weight in a {lam*length_bessel(a*mode_weight):.4f} nm")
print(f"second mode: lambda {lam2:.4f} nm, relative decay to mid-channel"
      f" {np.exp(-gate/2*(1/lam2-1/lam)):.2e}")
print(f"field 1 kT below top {field_top:.3f} MV/cm")
print(f"field at drain end {field_drain:.3f} MV/cm")
print(f"L_eff at {T_hot:.0f} K, same A {L_hot:.4f} nm")
print("done: every assertion held")
```

Running it gives:

```
temperature 300 K, thermal voltage 25.852 mV
body 8.0 nm, oxide 1.0 nm, gate length 25.0 nm
relative permittivities: body 11.7, oxide 3.9
V_s 0.5 V, V_DS 0.6 V, V_d 1.10 V
v_s 19.341, v_d 42.550 (units of kT/q)
decay length lambda 4.2319 nm, gate/lambda 5.9075
cosh amplitude A 77.06 mV, a 2.9809
barrier top at 10.822 nm from source
barrier height from source 0.4229 eV
exp(a)*K0(a) 0.69984
L_eff Bessel 5.9234 nm
L_eff finite-channel quadrature 5.9234 nm
L Gaussian 6.1440 nm, Bessel/Gaussian 0.96409
bound on both omitted tails 1.74e-08 nm
shallow test: missing 0.00631, bound 0.00747 (lambda)
flux test: numerical 3.94744, formula 3.94741 (D/lambda)
a, quadrature/Gaussian, lower bound, upper bound:
  1  0.913149  0.875000  0.945312
  3  0.964290  0.958333  0.966146
  10  0.988139  0.987500  0.988203
  30  0.995909  0.995833  0.995911
long test, gate/lambda 30: quadrature 22.1331, limit 22.1327 (lambda)
gate nm, a, Bessel nm, quadrature nm, Gaussian nm:
  15  9.38160  3.420  3.420  3.463
  25  2.98095  5.923  5.923  6.144
  40  0.50839  12.815  12.815  14.877
  60  0.04786  28.037  28.037  48.487
  100  0.00042  66.734  66.734  515.060
mobility 200 cm2/Vs, diffusivity 5.170 cm2/s
source doping 1.0e+20 cm^-3, N_c 2.738e+19 cm^-3
source Fermi level above band edge 65.3 meV
density at top 2.691e+13 cm^-3, over N_c 9.83e-07
drift-diffusion current 3.011 nA per um fin height
injection velocity 1.061e+07 cm/s, mean free path 9.75 nm
drift-diffusion current / ballistic ceiling 1.646
current with both limits in series 1.138 nA/um
tunnelling factor on thermionic flux 1.1163
V_DS=0: a 2.0116, L_eff 7.1042 nm
V_DS=0 screened: a 1.9508, L_eff 7.2042 nm
  Bessel law with screened a 7.2043 nm
L_eff with barrier varying across body 6.2012 nm
sheet density / (midplane density x body) 0.6972
midplane weight of fundamental mode 1.1489
L_eff with that weight in a 5.5498 nm
second mode: lambda 1.1685 nm, relative decay to mid-channel 4.33e-04
field 1 kT below top 0.161 MV/cm
field at drain end 2.593 MV/cm
L_eff at 358 K, same A 6.4311 nm
done: every assertion held
```
